Oxygen out-diffusion from silicon: the depth of half concentration

**Question**

I am stuck on an exercise about preparing a silicon wafer for internal gettering. The wafer starts with a uniform concentration of dissolved oxygen and is annealed for four hours at 1100 °C. The oxygen diffusivity is

D = 0.13 exp(−2.53 eV/kT) cm²/s,

and the oxygen concentration at the surface is taken as zero. I have to show that the concentration has dropped to half its initial value at a depth of about 9.4 µm.

I can work out D, and I know that √(Dt) is a typical diffusion distance. It comes out at 9.85 µm, which is close to the stated answer but not equal to it. I don't see where "half" enters. The exercise also gives no initial concentration, so I don't know what to take half of. Finally, is zero at the surface reasonable, and does it matter?

**Answer**

The length √(Dt) sets the scale of the profile, but it belongs to no particular concentration. To find where the concentration is one half, you need the shape of the profile. The initial concentration then cancels, because the problem is linear and the surface concentration is zero. The zero at the surface matters a great deal, and I return to it after the calculation.

**Setting up the problem**

Let x be the depth below the surface, C(x,t) the concentration of dissolved oxygen and C₀ its initial value. Four assumptions are made: the oxygen moves only in depth, D is constant during the anneal, no oxygen is lost to precipitates, and the wafer is so thick that the other face has no influence.

Fick's law gives the flux towards larger x:

J = −D ∂C/∂x.

In a thin slice between x and x + dx, the oxygen per unit area changes at the rate J(x) − J(x + dx) = −(∂J/∂x) dx. Dividing by dx and inserting Fick's law, with D independent of x, gives

∂C/∂t = D ∂²C/∂x².

The conditions are

C(x,0) = C₀ for x > 0,
C(0,t) = 0 for t > 0,
C → C₀ as x → ∞.

**Reducing two variables to one**

Dividing the equation and the conditions by C₀ removes it from the problem, so C/C₀ depends only on x, t and D. This ratio has no unit, so it can depend on them only through combinations without a unit. Since Dt is a length squared, x/√(Dt) is such a combination, and any other is a function of it. No other length appears in the data. A factor of 2 makes the later formulas simpler, so write

C = C₀ f(y), y = x / (2√(Dt)).

The derivatives of y are

∂y/∂x = 1/(2√(Dt)),
∂y/∂t = −x/(4√D t^(3/2)) = −y/(2t).

By the chain rule,

∂C/∂t = −C₀ (y/2t) f′(y),
∂²C/∂x² = C₀ f″(y)/(4Dt).

Put these into the diffusion equation. The D on the right cancels:

−(y/2t) f′ = f″/(4t).

Multiplying by 4t gives

f″ + 2y f′ = 0.

The surface is y = 0, so f(0) = 0. Both t → 0 at fixed x > 0 and x → ∞ at fixed t correspond to y → ∞, so the two remaining conditions merge into one: f(∞) = 1. This merging is what allows a single-variable solution to satisfy all three conditions.

**Solving for the profile**

Multiply the equation by exp(y²). The left side becomes a total derivative:

d/dy [exp(y²) f′] = exp(y²) (f″ + 2y f′) = 0.

The bracket is therefore a constant A, and f′ = A exp(−y²). Integrating from the surface, where f = 0,

f(y) = A ∫₀^y exp(−u²) du.

To find A we need I = ∫₀^∞ exp(−u²) du. Its square is an integral over a quarter of the plane, which is easy in polar coordinates:

I² = (π/2) ∫₀^∞ r exp(−r²) dr = (π/2)(1/2) = π/4.

So I = √π/2. The condition f(∞) = 1 requires A·I = 1, hence A = 2/√π. The resulting function is the error function:

C(x,t) = C₀ erf[x/(2√(Dt))],
erf(y) = (2/√π) ∫₀^y exp(−u²) du.

We assumed the form f(y), so we should check that no other solution exists. Let w be the difference of two solutions that approach C₀ fast enough at depth for the integrals below to exist. It vanishes at the surface and deep inside. Then

d/dt ∫ w² dx = 2D ∫ w (∂²w/∂x²) dx = −2D ∫ (∂w/∂x)² dx ≤ 0,

where the second step is an integration by parts whose boundary terms vanish. If both solutions approach the initial state in the sense of the mean square, the integral of w² starts at zero. It cannot grow and cannot be negative, so w = 0.

**Where "half" enters**

Setting C = C₀/2 gives

erf(y_half) = 1/2, x_half = 2 y_half √(Dt).

C₀ has gone. For another fraction φ between 0 and 1, you would solve erf(y) = φ instead.

The root can be found by hand. Expand the Gaussian as 1 − u² + u⁴/2 − u⁶/6 + … and integrate term by term:

erf(y) = (2/√π) [y − y³/3 + y⁵/10 − y⁷/42 + …].

The first term alone would give y = √π/4, about 0.44. The next term is negative, so the root must be somewhat larger. Try y = 0.48. The four terms, including the factor 2/√π, are

0.541622 − 0.041597 + 0.002875 − 0.000158 = 0.50274.

The signs alternate and the terms shrink, so the error of this sum is less than the next term, 7.1 × 10⁻⁶. The trial value is slightly too large. The slope of erf there is (2/√π) exp(−0.48²) = 0.8962, and one Newton step gives

y_half = 0.48 − (0.502743 − 0.5)/0.8962 = 0.47694.

Direct numerical integration of the Gaussian gives the same five digits. Therefore

x_half = 2 × 0.47694 √(Dt) = 0.954 √(Dt).

This explains why your estimate came so close. The factor between √(Dt) and the half depth happens to be near one. For a very different fraction it would not be: small fractions lie much nearer the surface, and fractions close to one lie much deeper.

**Putting in the numbers**

The temperature in the exponent must be absolute: 1100 °C is 1373.15 K. Then

kT = 0.11833 eV,
2.53 eV / kT = 21.381,
D = 0.13 exp(−21.381) = 6.734 × 10⁻¹¹ cm²/s.

Four hours are 14400 s, so

Dt = 6.734 × 10⁻¹¹ × 14400 = 9.697 × 10⁻⁷ cm²,
√(Dt) = 9.847 × 10⁻⁴ cm.

The half depth is

x_half = 2 × 0.47694 × 9.847 × 10⁻⁴ cm = 9.39 × 10⁻⁴ cm = 9.4 µm,

as was to be shown.

The diffusion equation can also be solved without the error function, by stepping the concentration forward on a grid. With a spacing of 0.2 µm, a time step of 1 s and a depth of 120 µm, this gives a half depth of 9.39 µm. The whole computed profile agrees with the formula to within 0.001 C₀.

**Reading the profile**

The formula gives C/C₀ = 0.28 at 5 µm, 0.53 at 10 µm, 0.85 at 20 µm and 0.97 at 30 µm. There is no sharp edge between a depleted layer and an untouched bulk. At twice the half depth, the concentration is still visibly below its initial value.

Near the surface, where y is small, the first term of the series is enough:

C ≈ C₀ x/√(πDt).

This is a straight line. At 5 µm it gives 0.286 C₀, about 2% above the full result. Extended to C₀/2, it would put the half depth at (√π/2)√(Dt) = 8.7 µm, about 7% too shallow. The true curve bends below the line because the Gaussian slope decreases with depth.

The half depth grows as √t. At the same temperature and with the same boundary condition, doubling it takes four times as long, or 16 hours. With zero at the surface, the temperature acts only through the square root of D:

x_half ∝ exp(−E/2kT), with E = 2.53 eV.

Differentiating the logarithm gives the relative change for a small temperature change δT:

δx_half/x_half ≈ (E/2kT)(δT/T).

For δT = 10 K this is (21.381/2)(10/1373.15), or about 8%. Direct evaluation gives 10.15 µm for a furnace 10 K hotter and 8.68 µm for one 10 K colder. The activation energy matters in a similar way: the relative change is −δE/(2kT). Raising E by 0.01 eV, with the prefactor held fixed, lowers the half depth to 9.00 µm, or by about 4%. The third digit of 9.39 µm is therefore useful for checking the arithmetic, but it is not a prediction for a real furnace.

**Is zero at the surface reasonable?**

That depends on what the surface is in contact with. If the silicon is in equilibrium with an oxide at its surface, the dissolved oxygen there is fixed at the solubility Cₛ, not at zero. The problem can still be solved with the same function. Define the normalized excess

g = (C − Cₛ)/(C₀ − Cₛ).

Subtracting a constant and dividing by a constant does not change the diffusion equation. The excess g starts at 1, is 0 at the surface and tends to 1 at depth, which is the problem already solved. Hence

C = Cₛ + (C₀ − Cₛ) erf[x/(2√(Dt))].

The depth of 9.4 µm keeps a meaning: it is where the excess over the solubility has been halved. It is no longer where the total concentration has been halved. With s = Cₛ/C₀, the condition C = C₀/2 reads

s + (1 − s) erf(y) = 1/2,

and therefore

erf(y) = (1/2 − s)/(1 − s).

Setting s = 0 recovers the exercise. As s rises, the right side falls, so the half depth moves towards the surface. It reaches the surface at s = 1/2. For larger s, the concentration does not fall to C₀/2 anywhere in the silicon.

Take C₀ = 8 × 10¹⁷ cm⁻³ and a solubility of 2.4 × 10¹⁷ cm⁻³ at 1100 °C, both rough values. Then s = 0.30, and the required value is

erf(y) = 0.20/0.70 = 0.2857.

The half depth is now 5.1 µm instead of 9.4 µm. At the old half depth, the concentration is

(C₀ + Cₛ)/2 = 5.2 × 10¹⁷ cm⁻³,

not 4.0 × 10¹⁷ cm⁻³. The grid solution with this surface value puts the halving of the excess at 9.39 µm and agrees with the new half depth to within 0.01 µm.

The response to temperature also changes. The solubility rises with temperature, roughly as exp(−1.5 eV/kT), so a hotter furnace raises s as well as D. For these values the depth of C₀/2 moves to about 4.9 µm at 10 K hotter and 5.2 µm at 10 K colder, opposite to the zero-surface trend.

So you do need C₀ once the surface concentration is not zero. The cancellation in your exercise depended on there being no second concentration to compare with.

**Heating, cooling and wafer thickness**

A real anneal also has ramps, during which D changes with time but not with depth. Define a new variable

θ(t) = ∫₀^t D(t′) dt′.

Since dθ = D dt, the equation ∂C/∂t = D(t) ∂²C/∂x² becomes

∂C/∂θ = ∂²C/∂x².

The previous solution applies with Dt replaced by θ, provided the surface concentration stays constant. Keep it at zero, and assume ramps of 5 K/min from 700 °C up to 1100 °C and back down. Each takes 80 minutes. Together they add 9.8% to Dt, because D falls steeply as the temperature drops. The half depth grows by the square root of that factor:

x_half = 9.39 µm × √1.098 = 9.84 µm.

A grid solution that follows the changing D agrees with this to within 0.01 µm.

The finite thickness can be ignored here. For a wafer 725 µm thick that loses oxygen through both faces, the half depth is still 9.39 µm. The middle of the wafer lies more than thirty diffusion lengths √(Dt) from either face.

**Oxygen lost to precipitates**

In the bulk, C₀ is above the solubility at 1100 °C, so oxygen can also leave solution by joining existing precipitates. To estimate this, treat each one as a sphere of fixed radius r, with the solubility Cₛ at its surface and C_b far away. This neglects the small rise in solubility caused by the curvature of the surface. Steady diffusion in the radial distance ρ requires ρ² dC/dρ to be constant, which gives

C(ρ) = C_b − (C_b − Cₛ) r/ρ.

The inward flow through a sphere around the precipitate is

4πρ² D dC/dρ = 4πDr (C_b − Cₛ).

With N precipitates per unit volume, the excess C_b − Cₛ decays at the rate

κ = 4πDrN.

For an assumed radius of 50 nm and an assumed density of 10⁸ cm⁻³, κ = 4.23 × 10⁻⁷ s⁻¹. Over four hours, the bulk excess falls by

1 − exp(−κt) = 0.6%.

The estimate needs r to be much smaller than the distance between precipitates. Here each precipitate has a cell of radius 13.4 µm to itself. Solving for the slowest decay in such a closed cell gives 4.26 × 10⁻⁷ s⁻¹, less than 1% above the simple formula.

The fixed radius makes this an underestimate. A loss of 0.6% delivers about 3.4 × 10⁷ oxygen atoms to each precipitate, while a 50 nm sphere of SiO₂ contains only about 2.3 × 10⁷. The precipitates would therefore grow noticeably during the anneal. Letting them grow as SiO₂ spheres raises the loss to about 0.7%, which is still small.

The loss is small for the assumed population, not in general. With the radius again held at 50 nm and a hundred times the density, κt would be 0.61, and the excess would drop by about 46%; letting the precipitates grow raises this to about 51% in the same approximation. At this density the cell radius is only 2.9 µm, and solving the diffusion equation in the closed cell gives slightly more, about 47% at fixed radius and 53% with growth. The assumption of no precipitation would then fail.

**What 9.4 µm means for a real wafer**

The exercise describes the first, hot step of a treatment for Czochralski silicon. Oxygen is removed from a layer near the surface, so that precipitates grown later form mainly in the bulk. There they can trap metal impurities away from the devices. The temperature, time and rough oxygen content used here are in the range of such treatments. With the precipitate density of 10⁸ cm⁻³ assumed first, the surface concentration gives by far the largest of the corrections worked out above: moving it from zero to the rough solubility reduces the half depth by about 46%. The actual surface value depends on the gas and on any oxide present, so 9.4 µm should be quoted together with its zero-surface condition.

Nor is the half depth automatically the width of the precipitate-free layer. Half of the rough initial concentration is 4.0 × 10¹⁷ cm⁻³, which is still above the rough solubility at 1100 °C. In the zero-surface model, C falls to that solubility where C/C₀ = 0.30, only a little deeper than 5 µm. Where precipitates later appear depends on the oxygen concentration they need to form under the subsequent heat steps. Given that threshold, you can find the corresponding depth from the profile. Without it, 9.4 µm tells you how far the oxygen has been depleted, but not where the precipitates will begin. The numerical output below lists the main values used here.

Computed values

```
temperature: 1373.15 K
anneal time: 14400 s
kT: 0.11833 eV
activation energy / kT: 21.381
D: 6.734e-11 cm^2/s
D*t: 9.697e-07 cm^2
sqrt(D*t): 9.847e-04 cm
trial y: 0.48
erf series term 1 at trial y: 0.541622
erf series term 2 at trial y: -0.041597
erf series term 3 at trial y: 0.002875
erf series term 4 at trial y: -0.000158
sum of four terms: 0.502743
size of next term: 7.1e-06
slope of erf at trial y: 0.8962
y after Newton step: 0.47694
y_half from quadrature: 0.47694
half depth: 9.393e-04 cm
half depth: 9.39 um
half depth, finite differences: 9.39 um
C/C0 at 5 um: formula 0.2804, numeric 0.2804
C/C0 at 10 um: formula 0.5273, numeric 0.5273
C/C0 at 20 um: formula 0.8490, numeric 0.8490
C/C0 at 30 um: formula 0.9688, numeric 0.9688
initial oxygen (rough): 8.0e+17 cm^-3
half of initial oxygen: 4.0e+17 cm^-3
solubility at 1100 C (rough): 2.4e+17 cm^-3
solubility / initial oxygen: 0.30
erf value needed, solubility case: 0.2857
half depth, surface at solubility: 5.10 um
depth where excess halves: 9.39 um
C at zero-surface half depth: 5.20e+17 cm^-3
ramp rate: 5.0 K/min
ramp end temperature: 700 C
both ramps, share of D*t: 9.8 %
half depth with ramps: 9.84 um
half depth, 10 K hotter: 10.15 um
half depth, 10 K colder: 8.68 um
half depth, energy +0.01 eV: 9.00 um
wafer thickness: 725 um
half depth in two-sided wafer: 9.39 um
precipitate density (assumed): 1.0e+08 cm^-3
precipitate radius (assumed): 50 nm
cell radius per precipitate: 13.4 um
precipitation rate, formula: 4.231e-07 1/s
precipitation rate, cell mode: 4.260e-07 1/s
excess oxygen lost to precipitates: 0.61 %
```
